**Curvature masses of an isotropic Kane band**

For E(1+αE) = ħ²k²/(2m), the program tests that the inverse-curvature mass is m(1+2αE) across the wavevector k and m(1+2αE)³ along it. Here E is the energy from the band edge, m the edge mass and α the nonparabolicity parameter. The program asserts agreement between the tensor formula and numerical second derivatives at six energies, and recovers the powers 1 and 3 from the numerical masses. It also asserts the speed limit, the acceleration under an oblique force, and the Kane relation as a limit of an eight-band Hamiltonian. For m = 0.04 m₀, α = 1.2 eV⁻¹ and E = 0.3 eV, the output gives 0.0688 m₀ across k and 0.2035 m₀ along k. With remote bands included, the eight-band longitudinal mass ranges from 0.208 to 0.290 m₀ over the three directions computed. Further lines estimate the effects of collisions, confinement, occupation, heating and tunnelling, and the distance to the satellite valley.

## Numerical check

```python
# Result under test: for an isotropic Kane band E(1+alpha*E) = hbar^2 k^2/(2m),
# the inverse-curvature tensor (1/hbar^2) d2E/dki dkj has eigenvalues
# 1/(m*s) twice (across k) and 1/(m*s^3) once (along k), s = 1+2*alpha*E.
# E: energy from the band edge (eV); k: wavevector (1/nm); alpha: 1/eV;
# m: band-edge mass in units of the free-electron mass m0.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

HBAR = const.hbar / const.e                          # eV s
C0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # hbar^2/(2 m0), eV nm^2
KB = const.k / const.e                               # eV/K
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm

# Rough typical values for an InGaAs-like channel
mass, alpha, energy = 0.04, 1.2, 0.3
gap, split = 0.74, 0.33
luttinger = np.array([11.0, 4.2, 4.9])
field = 1e-3                                        # V/nm = 0.01 MV/cm
temperature = 300.0


def band(k):
    """Positive energy root of the implicit Kane relation."""
    gamma = C0 * np.dot(k, k) / mass
    return float(np.max(np.roots([alpha, 1.0, -gamma]).real))


def gradient(f, k, h=2e-3):
    def central(d):
        return np.array([(f(k + d * e) - f(k - d * e)) / (2 * d)
                         for e in np.eye(3)])
    return (4 * central(h) - central(2 * h)) / 3


def hessian(f, k, h=2e-3):
    def central(d):
        a = d * np.eye(3)
        return np.array([[(f(k + a[i] + a[j]) - f(k + a[i] - a[j])
                           - f(k - a[i] + a[j]) + f(k - a[i] - a[j]))
                          / (4 * d * d) for j in range(3)] for i in range(3)])
    return (4 * central(h) - central(2 * h)) / 3


def inverse_mass(f, k):
    """Numerical inverse-curvature tensor in units of 1/m0."""
    return hessian(f, k) / (2 * C0)


def wavevector(e):
    return np.sqrt(mass * e * (1 + alpha * e) / C0)


def tensor_formula(e, n):
    s = 1 + 2 * alpha * e
    along = np.outer(n, n)
    return ((np.eye(3) - along) / s + along / s**3) / mass


def directional_masses(f, n, k):
    t = inverse_mass(f, k * n)
    along = n @ t @ n
    return 1 / along, 2 / (np.trace(t) - along)


# Tensor against numerical curvature, general direction
n = np.array([1.0, 2.0, 2.0]) / 3
across = np.array([2.0, 1.0, -2.0]) / 3
table, s_values = [], []
for e in [0.0, 0.1, 0.2, 0.3, 0.6, 1.0]:
    k = wavevector(e)
    numerical = inverse_mass(band, k * n)
    assert np.allclose(numerical, tensor_formula(e, n), rtol=1e-5, atol=1e-4)
    m_long, m_trans = directional_masses(band, n, k)
    table.append((e, m_trans, m_long))
    s_values.append(1 + 2 * alpha * e)
table = np.array(table)
power_t = np.polyfit(np.log(s_values), np.log(table[:, 1]), 1)[0]
power_l = np.polyfit(np.log(s_values), np.log(table[:, 2]), 1)[0]
assert abs(power_t - 1) < 1e-4 and abs(power_l - 3) < 1e-4

# Speed, its limit, and acceleration by an oblique force
s = 1 + 2 * alpha * energy
k0 = wavevector(energy)
speed = np.linalg.norm(gradient(band, k0 * n)) / HBAR * 1e-7      # cm/s
limit = 100 / np.sqrt(2 * alpha / const.e * mass * const.m_e)     # cm/s
fast = np.linalg.norm(gradient(band, wavevector(50.0) * n)) / HBAR * 1e-7
assert abs(fast / limit - 1) < 1e-4
assert abs((speed / limit)**2 - (1 - 1 / s**2)) < 1e-6
momentum_mass = 2 * C0 * k0 / (speed * 1e7 * HBAR)
assert abs(momentum_mass / (mass * s) - 1) < 1e-6

force = field * (n + across) / np.sqrt(2)                        # eV/nm
dt = 1e-15
v_plus = gradient(band, k0 * n + force * dt / HBAR) / HBAR
v_minus = gradient(band, k0 * n - force * dt / HBAR) / HBAR
acceleration = (v_plus - v_minus) / (2 * dt)                     # nm/s^2
predicted = 2 * C0 / HBAR**2 * tensor_formula(energy, n) @ force
assert np.allclose(acceleration, predicted, rtol=2e-4,
                   atol=2e-4 * np.linalg.norm(predicted))
a_long, a_trans = acceleration @ n * 1e-22, acceleration @ across * 1e-22
angle = np.degrees(np.arctan2(a_trans, a_long))
assert abs(np.tan(np.radians(angle)) / s**2 - 1) < 1e-3


def eight_band(delta, free, remote):
    """Top eigenvalue of the eight-band Hamiltonian as a function of k.

    free: 1 or 0 switches the free-electron term of the s band.
    remote: three valence coefficients left after the s-p coupling is removed.
    """
    inv_gap = (2 / gap + 1 / (gap + delta)) / 3
    coupling_energy = (1 / mass - free) / inv_gap
    p = np.sqrt(C0 * coupling_energy)
    g1, g2, g3 = remote
    eps = np.zeros((3, 3, 3))
    for i, j, l in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
        eps[i, j, l], eps[i, l, j] = 1, -1
    pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
    so = sum(np.kron(-1j * eps[a], pauli[a]) for a in range(3))
    spin_orbit = np.zeros((8, 8), complex)
    spin_orbit[2:, 2:] = delta / 3 * (so - np.eye(6))

    def top(k):
        k2 = k @ k
        orbital = np.zeros((4, 4), complex)
        orbital[0, 0] = free * C0 * k2
        orbital[0, 1:], orbital[1:, 0] = 1j * p * k, -1j * p * k
        valence = -6 * g3 * np.outer(k, k)
        np.fill_diagonal(valence, -(g1 - 2 * g2) * k2 - 6 * g2 * k * k)
        orbital[1:, 1:] = -gap * np.eye(3) + C0 * valence
        return np.linalg.eigvalsh(np.kron(orbital, np.eye(2)) + spin_orbit)[-1]
    return top, coupling_energy


def at_energy(f, direction):
    d = np.array(direction, float)
    d /= np.linalg.norm(d)
    k = brentq(lambda q: f(q * d) - energy, 0.01, 1.5, xtol=1e-13)
    m_long, m_trans = directional_masses(f, d, k)
    alpha_eff = (C0 * k * k / mass / energy - 1) / energy
    return m_long, m_trans, alpha_eff


# Without splitting, free-electron and remote terms the Kane relation is exact
simple, _ = eight_band(0.0, 0, (0, 0, 0))
simple_result = at_energy(simple, (1, 2, 2))
s_gap = 1 + 2 * energy / gap
assert abs(simple_result[2] * gap - 1) < 1e-8
assert abs(simple_result[0] / (mass * s_gap**3) - 1) < 1e-5
assert abs(simple_result[1] / (mass * s_gap) - 1) < 1e-5

with_split, _ = eight_band(split, 0, (0, 0, 0))
with_free, ep = eight_band(split, 1, (-1, 0, 0))
reduced = luttinger - ep / gap * np.array([1 / 3, 1 / 6, 1 / 6])
full, _ = eight_band(split, 1, reduced)
assert np.allclose(inverse_mass(full, np.zeros(3)), np.eye(3) / mass,
                   rtol=1e-5, atol=1e-4)
# Equal second and third valence coefficients remove the warping
round_band, _ = eight_band(split, 1, (reduced[0], reduced[2], reduced[2]))
assert np.allclose(at_energy(round_band, (1, 0, 0)),
                   at_energy(round_band, (1, 1, 1)), rtol=1e-5)
models = [("gap only", simple_result),
          ("+ splitting", at_energy(with_split, (1, 0, 0))),
          ("+ free term", at_energy(with_free, (1, 0, 0))),
          ("+ remote [100]", at_energy(full, (1, 0, 0))),
          ("+ remote [110]", at_energy(full, (1, 1, 0))),
          ("+ remote [111]", at_energy(full, (1, 1, 1)))]

# Polar optical phonon collisions, Bloch overlap set to one (upper rate)
phonon, eps_high, eps_static = 0.034, 11.6, 13.9
number = 1 / np.expm1(phonon / (KB * temperature))
strength = 2 * np.pi * COULOMB * phonon * (1 / eps_high - 1 / eps_static)
rate = 0.0
for change, weight in [(-phonon, number + 1), (phonon, number)]:
    kf = wavevector(energy + change)
    slope = np.linalg.norm(gradient(band, kf * n))
    angular = 2 * np.pi * quad(
        lambda u: 1 / (k0**2 + kf**2 - 2 * k0 * kf * u), -1, 1)[0]
    rate += (2 * np.pi / HBAR * weight * strength / (2 * np.pi)**3
             * kf**2 / slope * angular)
flight = 1 / rate
k_end = k0 + field * flight / HBAR
energy_end = band(k_end * n)
mass_end = directional_masses(band, n, k_end)[0]

# Confinement, occupation, temperature, tunnelling and thresholds
width = 10.0
k_well = np.array([0, 0, np.pi / width])
energy_well = band(k_well)
mass_well = 1 / inverse_mass(band, k_well)[0, 0]
density = 1e18
k_fermi = (3 * np.pi**2 * density * 1e-21)**(1 / 3)
fermi = band(k_fermi * n)
occupation = 1 / (np.exp((energy - fermi) / (KB * temperature)) + 1)
gap_slope, heating = 0.35e-3, 100.0
ratio = 1 - gap_slope * heating / gap
mass_hot = mass * ratio * (1 + 2 * alpha / ratio * energy)**3
action = quad(lambda x: np.sqrt(max(mass * x * (1 - x / gap) / C0, 0)), 0, gap)[0]
exponent = 2 * action / field
satellite = 0.5

print("INPUTS (rough, InGaAs-like)")
print(f"edge mass m = {mass:.3f} m0; alpha = {alpha:.2f} 1/eV")
print(f"electron energy = {energy:.2f} eV; field = {field*10:.3f} MV/cm")
print(f"gap = {gap:.2f} eV; spin-orbit splitting = {split:.2f} eV")
print("Luttinger parameters =", *luttinger)
print("MASSES FROM NUMERICAL CURVATURE (m0)")
for (e, mt, ml), factor in zip(table, s_values):
    print(f"E={e:.1f} eV: s={factor:.3f}, m_T={mt:.4f}, m_L={ml:.4f}")
print(f"fitted powers of s: m_T {power_t:.4f}, m_L {power_l:.4f}")
print("ELECTRON AT THE EXAMPLE ENERGY")
print(f"wavevector = {k0:.4f} 1/nm")
print(f"s^2 = {s**2:.4f}; s^3 = {s**3:.4f}")
print(f"speed = {speed:.3e} cm/s; speed limit = {limit:.3e} cm/s")
print(f"momentum/velocity mass = {momentum_mass:.4f} m0")
print("force at 45 degrees to k:")
print(f"acceleration along k = {a_long:.3e} cm/s per fs")
print(f"acceleration across k = {a_trans:.3e} cm/s per fs")
print(f"angle to k = {angle:.2f} deg; to force = {angle-45:.2f} deg")
print("EIGHT-BAND COMPARISON AT THE SAME ENERGY (m0; 1/eV)")
for label, (ml, mt, a_eff) in models:
    print(f"{label}: m_L={ml:.4f}, m_T={mt:.4f}, alpha_eff={a_eff:.3f}")
print("NEGLECTED EFFECTS")
print(f"phonon = {phonon:.3f} eV; eps = {eps_high}, {eps_static}")
print(f"temperature = {temperature:.0f} K; flight time = {flight*1e12:.3f} ps")
print(f"after flight along force: E = {energy_end:.3f} eV")
print(f"after flight along force: m_L = {mass_end:.4f} m0")
print(f"well width = {width:.0f} nm; lowest level = {energy_well:.4f} eV")
print(f"in-plane edge mass in well = {mass_well:.4f} m0")
print(f"density = {density:.0e} cm^-3; Fermi energy (0 K) = {fermi:.4f} eV")
print(f"occupation at example energy = {occupation:.1e}")
print(f"gap slope = -{gap_slope*1e3:.2f} meV/K; heating = {heating:.0f} K")
print(f"m_L after heating = {mass_hot:.4f} m0")
print(f"interband tunnelling exponent = {exponent:.0f}")
print(f"satellite valley = {satellite:.2f} eV (rough)")
print(f"distance to satellite valley = {satellite-energy:.2f} eV")
print(f"distance to gap energy = {gap-energy:.2f} eV")
print("success")
```

Output:

```
INPUTS (rough, InGaAs-like)
edge mass m = 0.040 m0; alpha = 1.20 1/eV
electron energy = 0.30 eV; field = 0.010 MV/cm
gap = 0.74 eV; spin-orbit splitting = 0.33 eV
Luttinger parameters = 11.0 4.2 4.9
MASSES FROM NUMERICAL CURVATURE (m0)
E=0.0 eV: s=1.000, m_T=0.0400, m_L=0.0400
E=0.1 eV: s=1.240, m_T=0.0496, m_L=0.0763
E=0.2 eV: s=1.480, m_T=0.0592, m_L=0.1297
E=0.3 eV: s=1.720, m_T=0.0688, m_L=0.2035
E=0.6 eV: s=2.440, m_T=0.0976, m_L=0.5811
E=1.0 eV: s=3.400, m_T=0.1360, m_L=1.5722
fitted powers of s: m_T 1.0000, m_L 3.0000
ELECTRON AT THE EXAMPLE ENERGY
wavevector = 0.6545 1/nm
s^2 = 2.9584; s^3 = 5.0884
speed = 1.101e+08 cm/s; speed limit = 1.354e+08 cm/s
momentum/velocity mass = 0.0688 m0
force at 45 degrees to k:
acceleration along k = 6.110e+04 cm/s per fs
acceleration across k = 1.808e+05 cm/s per fs
angle to k = 71.32 deg; to force = 26.32 deg
EIGHT-BAND COMPARISON AT THE SAME ENERGY (m0; 1/eV)
gap only: m_L=0.2375, m_T=0.0724, alpha_eff=1.351
+ splitting: m_L=0.2086, m_T=0.0696, alpha_eff=1.237
+ free term: m_L=0.1688, m_T=0.0662, alpha_eff=1.109
+ remote [100]: m_L=0.2076, m_T=0.0783, alpha_eff=1.237
+ remote [110]: m_L=0.2650, m_T=0.0710, alpha_eff=1.372
+ remote [111]: m_L=0.2904, m_T=0.0690, alpha_eff=1.418
NEGLECTED EFFECTS
phonon = 0.034 eV; eps = 11.6, 13.9
temperature = 300 K; flight time = 0.123 ps
after flight along force: E = 0.441 eV
after flight along force: m_L = 0.3484 m0
well width = 10 nm; lowest level = 0.0853 eV
in-plane edge mass in well = 0.0482 m0
density = 1e+18 cm^-3; Fermi energy (0 K) = 0.0829 eV
occupation at example energy = 2.3e-04
gap slope = -0.35 meV/K; heating = 100 K
m_L after heating = 0.2063 m0
interband tunnelling exponent = 512
satellite valley = 0.50 eV (rough)
distance to satellite valley = 0.20 eV
distance to gap energy = 0.44 eV
success
```
